# Electrode area of a 10 fF capacitor from its equivalent oxide thickness: a program that tests the result

```python
"""
Result under test: a capacitor C with equivalent oxide thickness t_eot needs
the electrode area A = C * t_eot / (eps0 * k_ox), without fringing fields and
with ideal electrodes. k_ox is the relative permittivity of reference SiO2.
On a pillar of radius a with a film of thickness t and b = a + t, the same A
is the logarithmic mean wall area 2*pi*h*t/ln(b/a), with h the pillar height.
The formulas are tested against a grid solution of div(eps grad phi) = 0,
with the capacitance taken from the field energy. All quantities are in SI.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.linalg import solve_banded


def capacitance_from_field(layers, cross_section, start=0.0, cells=400):
    """Solve for the potential between electrodes at 1 V and 0 V.

    layers: list of (thickness, relative permittivity)
    cross_section: function giving the area crossed by the field at x
    Returns C = 2 U / V^2, with U the field energy.
    """
    widths, eps = [], []
    for thickness, k in layers:
        widths += [thickness / cells] * cells
        eps += [eps0 * k] * cells
    widths, eps = np.array(widths), np.array(eps)
    nodes = start + np.concatenate(([0.0], np.cumsum(widths)))
    middle = 0.5 * (nodes[1:] + nodes[:-1])
    area = cross_section(middle)
    link = eps * area / widths
    # Flux balance at each interior node, as a tridiagonal system
    bands = np.zeros((3, len(link) - 1))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:]
    bands[2, :-1] = -link[1:-1]
    rhs = np.zeros(len(link) - 1)
    rhs[0] = link[0] * 1.0
    phi = np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))
    field = -np.diff(phi) / widths
    energy = np.sum(0.5 * eps * field**2 * area * widths)
    return 2.0 * energy


def flat(area):
    return lambda x: area * np.ones_like(x)


# Inputs
C_target = 10e-15
t_eot = 0.5e-9
k_ox = 3.9
k_film = 40.0
t_interface = 0.1e-9
cell_side = 60e-9
a = 20e-9

# Required area and physical thickness of a single film
A = C_target * t_eot / (eps0 * k_ox)
t_film = t_eot * k_film / k_ox
C_single = capacitance_from_field([(t_film, k_film)], flat(A))
assert abs(C_single / C_target - 1) < 1e-8

# Layered film with the same equivalent oxide thickness
t_upper = (t_eot - t_interface) * k_film / k_ox
C_layered = capacitance_from_field(
    [(t_interface, k_ox), (t_upper, k_film)], flat(A))
assert abs(C_layered / C_target - 1) < 1e-8

# Mistake: film permittivity combined with equivalent oxide thickness
A_wrong = C_target * t_eot / (eps0 * k_film)
C_wrong = capacitance_from_field([(t_film, k_film)], flat(A_wrong))
assert abs(C_wrong / (C_target * k_ox / k_film) - 1) < 1e-8

# Pillar: height from the logarithmic mean area, tested with a radial field
b = a + t_film
height = A * np.log(b / a) / (2 * np.pi * t_film)
height_flat = A / (2 * np.pi * a)


def wall(h):
    return lambda r: 2 * np.pi * r * h


C_pillar = capacitance_from_field([(t_film, k_film)], wall(height), start=a)
C_pillar_flat = capacitance_from_field(
    [(t_film, k_film)], wall(height_flat), start=a)
# The grid error of the radial problem is of second order in the cell width
assert abs(C_pillar / C_target - 1) < 1e-6
assert C_pillar_flat > 1.05 * C_target
A_inner = 2 * np.pi * a * height
A_outer = 2 * np.pi * b * height
assert A_inner < A < A_outer

print("INPUTS")
print(f"target capacitance             = {C_target*1e15:.1f} fF")
print(f"equivalent oxide thickness     = {t_eot*1e9:.2f} nm")
print(f"SiO2 relative permittivity     = {k_ox:.1f}")
print(f"vacuum permittivity            = {eps0:.5e} F/m")
print(f"film relative permittivity     = {k_film:.1f}")
print("REQUIRED AREA")
print(f"SiO2 permittivity eps0*k_ox    = {eps0*k_ox:.4e} F/m")
print(f"capacitance per area           = {eps0*k_ox/t_eot:.5f} F/m^2")
print(f"electrode area                 = {A:.4e} m^2")
print(f"electrode area                 = {A*1e12:.4f} um^2")
print(f"side of equal flat square      = {np.sqrt(A)*1e9:.1f} nm")
print("FILM")
print(f"physical thickness, one film   = {t_film*1e9:.3f} nm")
print(f"C from field, one film         = {C_single*1e15:.6f} fF")
print(f"SiO2 layer in layered film     = {t_interface*1e9:.2f} nm")
print(f"high-k layer in layered film   = {t_upper*1e9:.3f} nm")
print(f"C from field, layered film     = {C_layered*1e15:.6f} fF")
print("MISTAKE: FILM PERMITTIVITY USED WITH EOT")
print(f"mistaken area                  = {A_wrong*1e12:.5f} um^2")
print(f"right area / mistaken area     = {A/A_wrong:.2f}")
print(f"C from field, mistaken area    = {C_wrong*1e15:.4f} fF")
print("MEMORY CELL")
print(f"cell side                      = {cell_side*1e9:.1f} nm")
print(f"cell footprint                 = {cell_side**2*1e12:.5f} um^2")
print(f"electrode area / footprint     = {A/cell_side**2:.1f}")
print("PILLAR")
print(f"pillar radius                  = {a*1e9:.1f} nm")
print(f"outer radius of film           = {b*1e9:.2f} nm")
print(f"ln(b/a)                        = {np.log(b/a):.5f}")
print(f"height with curvature          = {height*1e9:.0f} nm")
print(f"height from flat estimate      = {height_flat*1e9:.0f} nm")
print(f"flat estimate / true height    = {height_flat/height:.3f}")
print(f"inner wall area                = {A_inner*1e12:.4f} um^2")
print(f"outer wall area                = {A_outer*1e12:.4f} um^2")
print(f"C from field, true height      = {C_pillar*1e15:.5f} fF")
print(f"C from field, flat estimate    = {C_pillar_flat*1e15:.3f} fF")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
target capacitance             = 10.0 fF
equivalent oxide thickness     = 0.50 nm
SiO2 relative permittivity     = 3.9
vacuum permittivity            = 8.85419e-12 F/m
film relative permittivity     = 40.0
REQUIRED AREA
SiO2 permittivity eps0*k_ox    = 3.4531e-11 F/m
capacitance per area           = 0.06906 F/m^2
electrode area                 = 1.4480e-13 m^2
electrode area                 = 0.1448 um^2
side of equal flat square      = 380.5 nm
FILM
physical thickness, one film   = 5.128 nm
C from field, one film         = 10.000000 fF
SiO2 layer in layered film     = 0.10 nm
high-k layer in layered film   = 4.103 nm
C from field, layered film     = 10.000000 fF
MISTAKE: FILM PERMITTIVITY USED WITH EOT
mistaken area                  = 0.01412 um^2
right area / mistaken area     = 10.26
C from field, mistaken area    = 0.9750 fF
MEMORY CELL
cell side                      = 60.0 nm
cell footprint                 = 0.00360 um^2
electrode area / footprint     = 40.2
PILLAR
pillar radius                  = 20.0 nm
outer radius of film           = 25.13 nm
ln(b/a)                        = 0.22826
height with curvature          = 1026 nm
height from flat estimate      = 1152 nm
flat estimate / true height    = 1.123
inner wall area                = 0.1289 um^2
outer wall area                = 0.1619 um^2
C from field, true height      = 10.00000 fF
C from field, flat estimate    = 11.233 fF
ALL CHECKS PASSED
```
